# Effective Diffusivity of Interstitials Reversibly Trapped by Carbon

## Problem

During an anneal of implanted silicon, self-interstitials diffuse through a uniform background of carbon atoms that capture and release them. At equilibrium there is one mobile interstitial for every 99 trapped ones. Show that the long-time effective diffusivity of the interstitial population is lower than the diffusivity of a mobile interstitial by a factor of 100. State what "long-time" means, and which properties of the traps the result needs.

Use the following model in one dimension.

- Mobile interstitials have concentration $m(x,t)$ and diffusivity $D$; trapped ones have concentration $s(x,t)$ and are taken not to move. This is an idealization, which Variation 2 lifts.
- Each mobile interstitial is captured at rate $k$, and each trapped one is released at rate $r$. The traps are uniform and nearly all empty, so $k$ is a constant.
- No interstitials are created or lost. Recombination with vacancies, clustering and surfaces are left out.

The effective diffusivity $D_{\rm eff}$ is half the long-time growth rate of the mean square displacement $\langle x^2\rangle$ of all interstitials, mobile and trapped.

For numbers, take the round model parameters $D=10^4\ \mathrm{nm^2/s}$, $k=99\ \mathrm{s^{-1}}$, $r=1\ \mathrm{s^{-1}}$ and an anneal of 400 s, with all interstitials mobile at $x=0$ at the start.

## Hints

1. Write one balance equation for $m$ and one for $s$, then add them. Which terms survive?
2. Integrate the equation for $m$ over all $x$. This gives the mobile fraction as a function of time without solving for the profile.
3. Multiply the summed equation by $x^2$ and integrate by parts twice.
4. A width alone does not establish a diffusion equation. To test the whole profile, insert a sinusoidal disturbance and find how fast it decays.

## Solution

### Balance equations

Diffusion and release add to or redistribute $m$, and capture removes from it:

$$\frac{\partial m}{\partial t}=D\frac{\partial^2 m}{\partial x^2}-km+rs,\qquad \frac{\partial s}{\partial t}=km-rs .$$

At equilibrium the exchange balances, $km=rs$, so the ratio of trapped to mobile is $R=s/m=k/r=99$. The equilibrium mobile fraction is

$$f=\frac{m}{m+s}=\frac{1}{1+R}=\frac{r}{k+r}=\frac{1}{100}.$$

In the sum of the two equations the exchange terms cancel. With $n=m+s$,

$$\frac{\partial n}{\partial t}=D\frac{\partial^2 m}{\partial x^2}. \tag{1}$$

The total changes through the motion of its mobile part alone.

### The mobile fraction

Let $M=\int m\,dx$ and $N=\int n\,dx$. The profile vanishes far away, so the diffusion term integrates to zero and $N$ is constant. The trapped number is $N-M$, hence

$$\frac{dM}{dt}=-kM+r(N-M)=rN-(k+r)M .$$

Dividing by $N$ gives, for the mobile fraction $p=M/N$, the equation $dp/dt=r-(k+r)p$. Its stationary value is $f$, and the difference $p-f$ decays at rate $k+r$. With $p(0)=1$,

$$p(t)=f+(1-f)\,e^{-(k+r)t}.$$

### The mean square displacement

Multiply (1) by $x^2$ and integrate. Two integrations by parts move both derivatives onto $x^2$, whose second derivative is 2; the boundary terms vanish because the profile does:

$$\frac{d}{dt}\int x^2 n\,dx=D\int x^2\frac{\partial^2 m}{\partial x^2}\,dx=2D\int m\,dx=2DM .$$

Division by $N$ gives

$$\frac{d\langle x^2\rangle}{dt}=2D\,p(t). \tag{2}$$

Once $p$ has settled to $f$, half the slope is

$$D_{\rm eff}=fD=\frac{D}{1+R}=\frac{D}{100}.$$

This is the required result. The divisor is 100 and not 99 because the mobile interstitial itself belongs to the population: one in a hundred is moving at any moment. A mobile interstitial still diffuses with the full $D$; what has changed is the share of time it spends moving.

The derivation uses traps that release what they capture, that do not move while occupied, and that are uniform and nearly all empty, so that $k$ is the same everywhere and does not depend on the interstitial concentration. Strict uniformity is not essential. Equation (2) holds for any arrangement of immobile traps, and in a repeating pattern the mobile fraction still settles to its overall equilibrium value. Such traps therefore give the same factor of 100 if the overall ratio is 99, once the interstitials have spread over many periods. Traps confined to one side of the source, with $k/r=R=99$ on that side, behave differently, because the mobile fraction then depends on how the interstitials divide between the two sides. At long times $m$ is continuous at the source, and each side holds an amount proportional to its total-to-mobile ratio times its diffusion length: $\sqrt{D}$ on the free side and $(1+R)\sqrt{D/(1+R)}=\sqrt{(1+R)D}$ on the trapped side. The mobile fraction is then $[1+1/\sqrt{1+R}]/[1+\sqrt{1+R}]=1/\sqrt{1+R}=0.1$, and (2) gives a reduction of 10, not 100. Given these properties, only the ratio $k/r$ enters $D_{\rm eff}$; the separate values of $k$ and $r$ set how long the approach to it takes. The two variations show what changes when the traps are partly filled or mobile.

### What "long-time" means

Integrating (2) from $\langle x^2\rangle=0$ gives

$$\langle x^2\rangle=2D\left[ft+\frac{1-f}{k+r}\left(1-e^{-(k+r)t}\right)\right]. \tag{3}$$

The second term is an early excess, gained while the mobile fraction is still above $f$. It saturates at $2D(1-f)/(k+r)$. Relative to the long-time term $2Dft$ it is

$$\frac{1-f}{f(k+r)t}=\frac{1-f}{rt},$$

where $f(k+r)=r$ was used. Two times are therefore involved. The slope of $\langle x^2\rangle$ exceeds its final value by the fraction $(p-f)/f=R\,e^{-(k+r)t}$, which here is below 1 % after ten times $1/(k+r)$, or 0.1 s. The accumulated spread takes longer: when all interstitials start mobile, it follows $2D_{\rm eff}t$ only for $t\gg(1-f)/r$, which here is nearly the mean release time $1/r$. A population that starts with the equilibrium mobile fraction has $p=f$ throughout, and by (2) it follows $2D_{\rm eff}t$ from the beginning.

### The whole profile

Insert $m=Ae^{iqx-\lambda t}$ and $s=Be^{iqx-\lambda t}$ into the balance equations, and write $u=Dq^2$:

$$(k+u-\lambda)A=rB,\qquad (r-\lambda)B=kA .$$

Multiplying the two equations and cancelling $AB$ gives $(k+u-\lambda)(r-\lambda)=kr$. Expanded, this is

$$\lambda^2-\lambda(k+r+u)+ru=0 .$$

For small $u$, one root is close to $k+r$. Putting $\lambda=k+r$ and $u=0$ into the second amplitude equation gives $-kB=kA$, so $B=-A$: this mode exchanges mobile for trapped interstitials and carries no total concentration. The total is carried by the other, slow root. Try $\lambda=c_1u+c_2u^2$:

- order $u$: $-(k+r)c_1+r=0$, so $c_1=f$;
- order $u^2$: $c_1^2-(k+r)c_2-c_1=0$, so $c_2=-f(1-f)/(k+r)$.

Hence

$$\lambda=fDq^2\left[1-\frac{(1-f)Dq^2}{k+r}+\dots\right]. \tag{4}$$

The leading term is the decay rate belonging to $\partial n/\partial t=fD\,\partial^2 n/\partial x^2$. Disturbances with $Dq^2\ll k+r$ thus obey an ordinary diffusion equation with diffusivity $D/100$, and a point source tends to a Gaussian at long times.

### Numbers

The effective diffusivity is $10^4/100=100\ \mathrm{nm^2/s}$, or $1.0\times10^{-12}\ \mathrm{cm^2/s}$. For the 400 s anneal:

- without traps, $\sqrt{2Dt}=\sqrt{2\times10^4\times400}=2828$ nm;
- with traps, $\sqrt{2D_{\rm eff}t}=\sqrt{2\times100\times400}=283$ nm.

A factor of 100 in diffusivity is a factor of 10 in length.

The early excess is $2\times10^4\times0.99/100=198\ \mathrm{nm^2}$, to be compared with $2D_{\rm eff}t=80\,000\ \mathrm{nm^2}$. A numerical solution of the balance equations shows the approach to the long-time law:

| Time (s) | Mobile fraction | $2Dt/\langle x^2\rangle$ |
|---|---|---|
| 0.01 | 0.374 | 1.57 |
| 0.1 | 0.010 | 9.17 |
| 1 | 0.010 | 50.25 |
| 100 | 0.010 | 99.02 |
| 400 | 0.010 | 99.75 |

At 0.1 s the mobile fraction has already settled, yet the average reduction since the start is only about 9, because the early excess still dominates the spread. At 1 s the excess and the long-time term are nearly equal, and the reduction is about half its final value. The slope between 100 and 400 s, from which the constant excess drops out, gives 100.00.

At 400 s the computed total profile departs from the Gaussian with $D_{\rm eff}$ by less than 0.1 % of the peak height. A separate random-walk simulation, with random free flights and random trapped waits, gives a reduction of $99.3\pm0.7$ at 400 s, consistent with 99.75.

The condition on length also shows in the numbers. For a disturbance of wavelength 1000 nm, $Dq^2=0.395\ \mathrm{s^{-1}}$ is far below $k+r=100\ \mathrm{s^{-1}}$, and the decay rate is 0.996 of $D_{\rm eff}q^2$. At 100 nm, $Dq^2=39.5\ \mathrm{s^{-1}}$ and the fraction is 0.718. There the diffusion equation is a poor description, and the two terms kept in (4), which give 0.609, no longer suffice either.

### A quantity that does not fall

Suppose the mobile concentration is held fixed at the two faces of a slab, and wait for the steady state. Then $\partial s/\partial t=0$ requires $km=rs$ at every point, and the equation for $m$ reduces to $D\,\partial^2m/\partial x^2=0$, as without traps. The steady flux $-D\,\partial m/\partial x$ is therefore unchanged, which the numerical solution confirms. There is no conflict with $D_{\rm eff}$: since $m=fn$, the same flux equals $-fD\,\partial n/\partial x$, a diffusivity 100 times smaller acting on a gradient of total concentration 100 times larger.

## Variation 1: partly filled traps

*The ratio is still 99, but a fraction $\theta$ of the carbon traps is occupied. How fast does a small, smooth disturbance of the total concentration spread?*

Let $C$ be the trap concentration, so that $\theta=s/C$. Capture now needs an empty trap, and its rate per volume is $\kappa m(C-s)$, with $\kappa$ a constant. Local equilibrium reads $\kappa m(C-s)=rs$. Differentiating,

$$\kappa(C-s)\,dm-\kappa m\,ds=r\,ds\quad\Rightarrow\quad \frac{ds}{dm}=\frac{\kappa(C-s)}{r+\kappa m}.$$

The equilibrium condition gives $\kappa(C-s)=rR$ and $\kappa m=rs/(C-s)=r\theta/(1-\theta)$. The denominator is then $r/(1-\theta)$, and

$$\frac{ds}{dm}=R(1-\theta).$$

A small disturbance has $\delta n=[1+R(1-\theta)]\,\delta m$. Equation (1) still holds, so $\delta n$ diffuses with

$$\frac{D}{1+R(1-\theta)} .$$

For $10^{15}\ \mathrm{cm^{-3}}$ interstitials and $10^{18}\ \mathrm{cm^{-3}}$ traps, $\theta=0.00099$ and the reduction is 99.9, so the original assumption is sound at that concentration. It is not sound near a concentrated source such as an implant: a dose of $10^{14}\ \mathrm{cm^{-2}}$ spread as a Gaussian of width 283 nm would peak at $10^{14}/(\sqrt{2\pi}\times2.83\times10^{-5})=1.4\times10^{18}\ \mathrm{cm^{-3}}$, above the trap concentration, so the traps there fill and the spread is faster than $D/100$ predicts. For half-filled traps it is $1+99\times0.5=50.5$, although the ratio is still 99. The capture rate per mobile interstitial, $\kappa(C-s)=99r$, is the same as before. What is new is the term $\kappa m\,ds$: each added trapped interstitial fills a site and so lowers the capture of all the mobile ones. At half filling $\kappa m=r$, so an excess of trapped interstitials drains at rate $2r$ instead of $r$, and a smaller share of the added interstitials is held.

A single tagged interstitial in the uniform equilibrium background behaves differently. It meets the constant capture rate $\kappa(C-s)=99r$, the main solution applies to it, and its diffusivity is still $D/100$. With partly filled traps, one must therefore say which diffusivity is meant.

## Variation 2: complexes that move

*The traps are again nearly empty, but the carbon–interstitial complex migrates with diffusivity $D_s$. What replaces $D/100$?*

The trapped part now carries flux too, and (1) becomes

$$\frac{\partial n}{\partial t}=D\frac{\partial^2m}{\partial x^2}+D_s\frac{\partial^2s}{\partial x^2}.$$

The mobile fraction $p(t)$ is unchanged, because both diffusion terms integrate to zero over space. Repeating the second-moment step gives $d\langle x^2\rangle/dt=2Dp+2D_s(1-p)$. At long times $p=f=1/(1+R)$, and

$$D_{\rm eff}=\frac{D+RD_s}{1+R}.$$

With $D_s=100\ \mathrm{nm^2/s}$, one hundredth of $D$, this is $(10\,000+9900)/100=199\ \mathrm{nm^2/s}$, a reduction of only 50.25. The complexes are slow but 99 times as numerous, so they contribute almost as much as the free interstitials. The factor of 100 requires $RD_s\ll D$, a stronger condition than $D_s\ll D$.

This matters for real silicon. A self-interstitial captured by a substitutional carbon atom forms interstitial carbon, which is itself mobile at anneal temperatures. The factor of 100 therefore belongs to the immobile traps of the model and is not a prediction for carbon-rich silicon.

The full set of computed values is in the numerical output below.

## Calculated quantities

```
D = 10000 nm^2/s, k = 99 1/s, r = 1 1/s
trapped per mobile R = 99, mobile fraction f = 0.0100
D_eff = 100.0 nm^2/s = 1.00e-12 cm^2/s
anneal time = 400 s
rms spread, no traps, sqrt(2Dt) = 2828.4 nm
rms spread, sqrt(2 D_eff t) = 282.8 nm
rms spread with early excess = 283.2 nm
early excess in msd, 2D(1-f)/(k+r) = 198.0 nm^2
settling time 1/(k+r) = 0.010 s, release time 1/r = 1.0 s
time (s) | mobile fraction | msd on grid (nm^2) | D/(msd/2t)
   0.001 | 0.9058 | 19.04 | 1.05
   0.010 | 0.3742 | 127.16 | 1.57
   0.100 | 0.0100 | 217.99 | 9.17
   1.000 | 0.0100 | 398.00 | 50.25
  10.000 | 0.0100 | 2198.00 | 90.99
 100.000 | 0.0100 | 20198.00 | 99.02
 400.000 | 0.0100 | 80197.95 | 99.75
reduction from msd slope, 100 to 400 s = 100.00
largest profile deviation from Gaussian = 0.09 % of peak
random walk: 40000 walkers, reduction = 99.3 +- 0.7
wavelength 1000 nm: Dq^2 = 0.395 1/s, slow rate/(D_eff q^2) = 0.9961, series 0.9961
wavelength 100 nm: Dq^2 = 39.478 1/s, slow rate/(D_eff q^2) = 0.7184, series 0.6092
traps = 1.0e+18 cm^-3, interstitials = 1.0e+15 cm^-3
trap filling 0.00099, ratio 99: reduction for a disturbance = 99.90
trap filling 0.50000, ratio 99: reduction for a disturbance = 50.50
complex diffusivity 100 nm^2/s: D_eff = 199.0 nm^2/s, reduction = 50.25
steady flux with traps / without traps = 1.0000
```
